# Threshold separation, band gap and trap charge in gated two-dimensional semiconductors

**Q.** I gate a monolayer semiconductor through an ionic liquid and sweep from hole to electron conduction. I am told that the distance between the two threshold voltages is roughly the band gap, but that with a thick oxide it is no such thing. Both gates do the same job. Why should one read the gap and the other not?

**A.** Start with what a gate volt pays for. Ground the channel, and let $\phi$ be its electrostatic potential measured from the state with the Fermi level at midgap. Raising $\phi$ lowers all electron energies by $e\phi$, with $e>0$, while the contacts hold the Fermi level fixed. Relative to midgap, the Fermi level therefore stands at $+e\phi$.

Let $C$ be the geometric capacitance per area between gate and channel. Let $V$ be the gate voltage less a constant offset set by the gate and channel materials; the offset cancels in the difference of two thresholds. The gate carries the charge $C(V-\phi)$ per area. If the channel and its traps hold $N$ excess electrons per area, their charge is $-eN$, and neutrality requires $C(V-\phi)=eN$. Hence

$$V=\phi+\frac{eN}{C}.\qquad(1)$$

The first term moves the Fermi level. The second is the voltage across the dielectric, needed to hold the charge. Only the first term knows about the gap.

**Q.** What do you count in $N$?

**A.** Electrons $n$ in the conduction band, minus holes $p$ in the valence band, plus the change in trap charge. Let there be $N_t$ traps per area inside the gap, at the plane of the channel and in equilibrium with it. I count their charge from half filling:

$$N=n-p+N_t\left(F-\tfrac12\right)+N_f,\qquad(2)$$

where $F$ is the filled fraction and $N_f$ is any fixed negative charge, in electrons per area. Choosing another neutral filling only changes $N_f$. For now set $N_f=0$.

**Q.** Inside the gap there are no carriers, so does $N$ matter there?

**A.** It matters through the traps. Suppose they have a uniform density $D_t$ per area and energy. Raising the Fermi level by $e\,d\phi$ fills $dN=D_t\,e\,d\phi$ of them. Differentiating (1),

$$\frac{dV}{d\phi}=1+\frac{e}{C}\frac{dN}{d\phi}=1+\frac{e^2D_t}{C},\qquad \frac{d\phi}{dV}=\frac{1}{1+e^2D_t/C}.\qquad(3)$$

Take $N_t=5\times10^{12}$ cm⁻² spread over 1.70 eV, so $D_t=2.94\times10^{12}$ cm⁻² eV⁻¹ and $e^2D_t=0.471$ µF/cm². For the liquid, take a double layer 1 nm thick with relative permittivity 8, which gives $C=7.08$ µF/cm². For the oxide, 285 nm of SiO₂ gives $C=0.0121$ µF/cm². The traps are the same in both cases.

With the traps in equilibrium, a gate volt at midgap moves the Fermi level by 0.94 eV on the liquid. With the oxide it moves it by 0.025 eV, so one electronvolt costs 39.9 V. The Fermi level crawls because nearly all the added gate voltage falls across the oxide to charge traps.

**Q.** That explains the gap region. But a threshold is something I extract from a conducting device, where there is plenty of mobile charge. Does that charge not also cost a large voltage across the oxide?

**A.** It does, so the definition of threshold matters. I draw the tangent to the conductance curve at a chosen carrier density and take the voltage where it reaches zero. For small drain voltage, ohmic contacts and constant mobility, the conductance $G$ is proportional to $n$, and the prefactor cancels:

$$V_{th}=V-\frac{G}{dG/dV}=V-\frac{n}{dn/dV}=V-n\frac{dV}{dn}.\qquad(4)$$

A voltage proportional to $n$ contributes $en/C$ to $V$ and the same $en/C$ to $n\,dV/dn$. It cancels, however thick the oxide. The charge of filled traps is constant during the reading, so it does not.

**Q.** Show me the electron threshold in full, including temperature.

**A.** A parabolic two-dimensional band has a constant density of states $D$ per area and energy. With $x=(e\phi-E_g/2)/kT$, the height of the Fermi level above the band edge in units of $kT$,

$$n=D\int_0^\infty\frac{dE}{1+e^{E/kT-x}}=D\,kT\ln(1+e^x).$$

The integral follows because $-kT\ln(1+e^{x-E/kT})$ is an antiderivative that vanishes at the upper limit. Define $u=n/(D\,kT)$. Then $e^x=e^u-1$, so

$$e\phi=\frac{E_g}{2}+kT\ln(e^u-1).\qquad(5)$$

At the electron reading there are no holes and, if the traps lie several $kT$ below the Fermi level, $F=1$. Thus $N=n+N_t/2$, and (1) becomes

$$V=\frac{E_g}{2e}+\frac{kT}{e}\ln(e^u-1)+\frac{e}{C}\left(n+\frac{N_t}{2}\right).$$

Since $n\,du/dn=u$,

$$n\frac{dV}{dn}=\frac{kT}{e}\frac{u\,e^u}{e^u-1}+\frac{en}{C}
=\frac{kT}{e}\left[u+\frac{u}{e^u-1}\right]+\frac{en}{C}.\qquad(6)$$

Now write $\ln(e^u-1)=u+\ln(1-e^{-u})$ and subtract. Both $u$ and $en/C$ cancel:

$$V_e=\frac{E_g}{2e}+\frac{eN_t}{2C}-\frac{kT}{e}s(u_e),\qquad s(u)=-\ln(1-e^{-u})+\frac{u}{e^u-1}.\qquad(7)$$

The cancelled term $(kT/e)u=n/(eD)$ is the voltage that raises the Fermi level into the band in the degenerate limit. It corresponds to a quantum capacitance $e^2D$ in series with $C$. It is linear in $n$, so extrapolation removes it as well.

**Q.** And the holes?

**A.** For holes, $-e\phi=E_g/2+kT\ln(e^{u_h}-1)$, with $u_h$ formed from $p$ and the valence-band density of states. The traps are empty, $F=0$, so $N=-p-N_t/2$. Every term in $V$ changes sign, and the same tangent construction gives

$$V_h=-\frac{E_g}{2e}-\frac{eN_t}{2C}+\frac{kT}{e}s(u_h).$$

Subtracting,

$$V_e-V_h=\frac{E_g}{e}+\frac{eN_t}{C}-\frac{kT}{e}\left[s(u_e)+s(u_h)\right].\qquad(8)$$

The gap enters without a factor of $C$. The trap charge enters divided by $C$.

**Q.** How large is the thermal term?

**A.** For $u\gg1$ both parts of $s$ vanish exponentially. For $u\ll1$, $s\approx1-\ln u$, which grows as the reading density falls. Small $u$ alone does not spoil the straight line. In this limit $dV/dn\approx kT/(en)+e/C$, so the curve is straight while $en/C\gg kT/e$ and becomes an exponential foot, where a straight-line threshold means little, when $en/C\ll kT/e$. At 300 K the two terms are equal near $10^{12}$ cm⁻² for the liquid, but only near $2\times10^9$ cm⁻² for the thick oxide without traps. With the traps of the example, whose band ends 0.2 eV from each band edge, the oxide's foot reaches about $10^{10}$ cm⁻², because the traps are still filling there; a reading at $10^{10}$ cm⁻² falls 0.6 V below (8).

Take $T=300$ K, $E_g=2.1$ eV, electron and hole masses of 0.3 and 0.4 free-electron masses, and twofold degenerate bands. Reading both branches at $10^{13}$ cm⁻² gives $u_e=3.09$ and $u_h=2.31$. Then $s(u_e)=0.19$ and $s(u_h)=0.36$, and with $kT/e=0.02585$ V the correction is 0.014 V.

**Q.** Put in both gates.

**A.** The recharged trap density corresponds to $eN_t=0.801$ µC/cm². For the liquid,

$$V_e-V_h=2.10+\frac{0.801}{7.083}-0.014=2.10+0.113-0.014=2.20\ \text{V}.$$

That is 4.7% above $E_g/e$. For the oxide I read at $2\times10^{12}$ cm⁻², since higher densities need very large voltages. The thermal term is then 0.085 V, and

$$V_e-V_h=2.10+66.12-0.085=68.1\ \text{V},$$

which is 32 times $E_g/e$.

I also solved the electrostatics on a grid, integrated the occupations numerically, found $\phi$ at each gate voltage and extrapolated the resulting conductance. This gave 2.199 V for the liquid, as in (8), and 68.129 V for the oxide, against 68.132 V from (8).

**Q.** So a thick oxide inflates the separation, and a liquid does not.

**A.** Not by thickness alone. Remove the traps from the same calculation and keep everything else. The oxide gives 2.02 V and the liquid 2.09 V. With ohmic contacts and constant mobility, a clean thick-oxide device would therefore also read nearly the gap. While the Fermi level crosses the empty part of the gap, almost no charge is added, and almost no voltage falls across the dielectric. Close to a band edge thermal carriers do appear, and on a thick oxide they cost many volts, but this cost is $en/C$ and cancels in the extrapolation. A real device must meet those two conditions closely: the contact and mobility errors estimated below reach about 10 V on this oxide at the reading density used here, with or without traps.

Under these ideal conditions, inflation needs recharging traps and a small capacitance together. The liquid does not remove the traps; it makes their charge cheap. The trap term equals the gap term at

$$C^*=\frac{e^2N_t}{E_g}=0.381\ \text{µF/cm}^2,$$

equivalent to about 9 nm of SiO₂ for this trap density. The numerical solution at $C^*$ gives 4.19 V, twice the gap voltage less the thermal term. The liquid lies well above $C^*$ and the 285 nm oxide far below it.

**Q.** My oxide devices often have charge in the dielectric that never moves. Does it add to the inflation?

**A.** Fixed charge does not. If it lies at the channel plane, it adds $eN_f/C$ to the gate voltage at both readings. Deeper in the dielectric it adds less, in proportion to its distance from the gate. Either way it shifts both thresholds equally and leaves their difference unchanged. For $10^{12}$ cm⁻² of fixed negative charge at the channel plane in the oxide example, the numerical thresholds both move by 13.2 V.

The same holds for a trap too slow to change occupation between the two readings. Thus $N_t$ in (8) means the traps that do recharge, and it can depend on sweep rate and temperature. If the traps have not finished recharging by a reading, the two sweep directions need not agree, and a single equilibrium value of $N_t$ no longer describes the data.

Equation (3) asks for more, namely equilibrium at every step. In a gap this wide, that fails near midgap at ordinary sweep rates. With an assumed attempt rate of $10^{12}$ s⁻¹, thermal release over 1.05 eV at 300 K takes $e^{1.05/0.02585}/10^{12}$ s, about five days. Equation (8) can survive this, because traps can also recharge by capturing the carriers that enter the channel before each reading.

**Q.** Must the traps be spread uniformly over the gap?

**A.** No. Equation (8) needs only that they are empty at one reading and full at the other, with no change while the tangent is drawn. On the thick oxide this is a strict demand: 3% of the traps left unfilled already amounts to 2 V. I replaced the uniform band by two levels, 70% of the traps at 0.6 eV below midgap and 30% at 0.3 eV above it. The oxide separation became 68.132 V. The distribution changes where the Fermi level crawls, not the total charge.

Traps close to a band edge are different, because they may still be filling during the reading. If $N_r(n)$ is the trap charge at carrier density $n$, the tangent construction gives their contribution as

$$\frac{e}{C}\left(N_r-n\frac{dN_r}{dn}\right).$$

A constant $N_r$ contributes fully. If $N_r$ is proportional to $n$, it contributes nothing to the threshold and appears as a reduced slope instead. Equation (8) therefore fails for a large density of band-tail states that fill together with the band.

**Q.** I usually take threshold as the voltage where the current reaches a small fixed value. Can I still use this?

**A.** You need another formula, because nothing is extrapolated. At constant and equal mobilities, a fixed current corresponds to a fixed density $n_c$. Using (5) for both carriers directly in (1), and provided that the traps are again full at the electron reading and empty at the hole reading,

$$\Delta V_c=\frac{E_g}{e}+\frac{kT}{e}\sum_{i=e,h}\ln(e^{u_i}-1)+\frac{e(N_t+2n_c)}{C},\qquad u_i=\frac{n_c}{D_i\,kT}.\qquad(9)$$

For small $u_i$ the logarithms are negative: the current reaches the criterion while the Fermi level is still inside the gap. With the liquid and $n_c=10^{10}$ cm⁻², they lower the separation by 0.31 V. The traps raise it by 0.11 V, and the result is 1.91 V, below the gap.

The last term also matters with the thick oxide. At $n_c=10^{12}$ cm⁻² the two carrier charges alone cost $2\times13.2=26.4$ V. A large separation found this way is not, by itself, evidence of traps.

**Q.** How much should I trust the 2.20 V for a real liquid-gated device?

**A.** Less than its digits suggest. Contact resistance is one reason. Let $r$ be the ratio of contact to channel resistance at the reading density $n_0$, with the contact resistance constant. The measured conductance is then proportional to $g=n/(1+rn/n_0)$. Since $dg/dn=(1+rn/n_0)^{-2}$, at $n=n_0$

$$\frac{g}{dg/dV}=(1+r)\,n\frac{dV}{dn}.$$

The electron threshold falls and the hole threshold rises, each by $r\,n|dV/dn|$. For $r=0.2$ the separation falls by 0.12 V with the liquid and by 10.6 V with the oxide.

Mobility that varies with density also matters. If it grows as $n^a$, then $G\propto n^{1+a}$, and the subtracted term in (4) is divided by $1+a$. For $a=0.2$ the separation rises by about 0.10 V with the liquid and 8.8 V with the oxide.

**Q.** And the liquid itself? Its capacitance is not constant.

**A.** Suppose the dielectric drop has an added term $\kappa N^2$ on the electron side, with $\kappa>0$, so that the differential capacitance falls with charge. With $N=n+m$ and $m=N_t/2$, the tangent intercept changes by

$$\kappa\left[N^2-n\frac{dN^2}{dn}\right]=\kappa\left[(n+m)^2-2n(n+m)\right]=\kappa(m^2-n^2).$$

This is negative here because $n>m$. The hole side mirrors it. If the differential capacitance is 30% lower at the reading than at zero charge, the separation falls by 0.07 V.

The voltage should also be that of the liquid, measured by a stable reference electrode; its constant offset cancels in the difference. If you use the gate voltage instead, the gate electrode's own double layer is in series. For a gate with ten times the channel area and the same capacitance per area, this adds 0.01 V.

**Q.** Is the gap itself constant while I add $10^{13}$ carriers per square centimetre?

**A.** No. Carriers lower their own energies by exchange, and (8) omits this. For an estimate, take zero temperature, an unscreened Coulomb interaction and a mean relative permittivity $\epsilon=5.95$, midway between the liquid and SiO₂. An electron at the Fermi wavevector $k_F$ interacts with occupied states of its own species. In polar coordinates centred on that electron's wavevector, with $w$ the distance in wavevector space, the Coulomb factor $1/w$ cancels the $w$ of the area element:

$$\Sigma=-\frac{e^2}{4\pi\epsilon_0\epsilon}\frac{1}{2\pi}\int_{-\pi/2}^{\pi/2}d\theta\int_0^{2k_F\cos\theta}dw
=-\frac{e^2}{4\pi\epsilon_0\epsilon}\frac{2k_F}{\pi}.$$

For twofold degeneracy $k_F=\sqrt{2\pi n}$, so $\Sigma\propto\sqrt n$ and $\Sigma-n\,d\Sigma/dn=\Sigma/2$. Both carrier types together change the separation by $\Sigma/e=-0.12$ V. Thermal smearing, screening and correlation are left out, so this is not a correction to apply. The same exchange term evaluated at 300 K gives $-0.09$ V, and treating the ions as a conducting sheet 1 nm away reduces it to about $-0.03$ V. Correlation remains unestimated.

The $E_g$ in (8) is the transport gap: the energy to add a free electron plus that to add a free hole, in the device's dielectric surroundings. An optical absorption peak can lie lower, because the electron and hole created there attract each other.

**Q.** Which real device do these numbers describe, and where would it depart most from them?

**A.** They are rough values for monolayer WS₂, with only the lowest twofold band kept for each carrier. A second conduction band 30 meV higher changes the liquid result by less than 0.001 V. Sixfold side valleys, assumed 0.06 to 0.15 eV higher with 30% of the mobility, would lower the separation by up to 0.03 V on the liquid and 0.6 V on the oxide. The trap density varies strongly between samples, and I kept it equal for the two gates, although a liquid may add or neutralise traps. I also kept the gap equal, although it depends on the dielectric surroundings and so can differ between the two devices. The electron reading needs 1.41 V on the liquid, within the rough few-volt range where such liquids are usable. On the oxide it needs 60.6 V, a field of 2.1 MV/cm, below a rough breakdown field of 10 MV/cm. Moving the traps 1 nm into the oxide lowers the separation by only 0.23 V. The assumption I would doubt first is ohmic contact to both bands. The constant 20% contact resistance above already lowers the liquid result by 0.12 V. A gate-dependent contact barrier can do more, and its sign can differ: if the contact resistance falls faster than the channel resistance as carriers are added, the separation rises. Adding the contact, capacitance and exchange estimates linearly gives $-0.32$ V, which would turn 2.20 V into about 1.9 V; with the screened exchange value the sum is about $-0.22$ V and the result about 2.0 V. The mobility estimate alone would instead raise it to 2.30 V. For these inputs, "approximately the gap" therefore means within roughly 10%, provided that no contact barrier adds more.

**Q.** Then is the oxide measurement useless?

**A.** It answers a different question. When the trap term dominates, neglect the thermal term in (8) and solve for

$$N_t\approx\frac{C}{e}\left(V_e-V_h-\frac{E_g}{e}\right).$$

The example's 68.1 V returns $5.0\times10^{12}$ cm⁻², and an error of 0.2 eV in the gap changes this by only 0.3%. Contact resistance matters more: the 10.6 V shift found above would lower the inferred density by 16%. With extrapolated thresholds, good contacts, nearly constant mobility and few band-tail states, the oxide measures the traps that recharge, while the liquid measures mainly the gap. The numerical output lists the values for both gates.

## Computed values

```
Temperature: 300 K; kT = 25.85 meV
Gap: 2.10 eV; masses e, h: 0.3, 0.4; degeneracy 2
Band density of states e, h: 1.253e+14, 1.671e+14 cm^-2 eV^-1
Traps: 5.0e+12 cm^-2 over 1.70 eV
Trap density per energy: 2.941e+12 cm^-2 eV^-1
Double layer: 1.0 nm, relative permittivity 8.0
Oxide: 285 nm, relative permittivity 3.9
Capacitance, liquid: 7.083 uF/cm2
Capacitance, oxide: 0.01212 uF/cm2
Capacitance ratio liquid/oxide: 585
Read-out density, liquid and oxide: 1.0e+13, 2.0e+12 cm^-2
Trap voltage e*Nt/C, liquid: 0.1131 V
Trap voltage e*Nt/C, oxide: 66.12 V
Thermal term, liquid: 0.0143 V
Thermal term, oxide: 0.0847 V
Thresholds e, h, liquid (simulated): 1.1015, -1.0973 V
Thresholds e, h, oxide (simulated): 34.07, -34.06 V
Separation, liquid, simulated: 2.1988 V
Separation, liquid, formula: 2.1988 V
Separation, oxide, simulated: 68.129 V
Separation, oxide, formula: 68.132 V
Separation/gap, liquid and oxide: 1.047, 32.4
Separation without traps, liquid: 2.0857 V
Separation without traps, oxide: 2.0153 V
Separation, liquid, read at 6e13 cm^-2: 2.2131 V
Fermi-level motion per gate volt at midgap, liquid: 0.9376 eV/V
Fermi-level motion per gate volt at midgap, oxide: 0.02507 eV/V
Gate volts per eV at midgap, oxide: 39.9 V/eV
Fixed charge 1e+12 cm^-2, oxide: shifts e, h 13.22, 13.22 V
Separation, oxide, two discrete trap levels: 68.132 V
Crossover capacitance: 0.381 uF/cm2 = 9.05 nm of SiO2
Separation at crossover (simulated): 4.186 V
Separation, liquid, read at fixed 1e+10 cm^-2: 1.9068 V
Neglected effects, change of separation:
  liquid, capacitance 30% lower at read-out: -0.0727 V
  liquid, contact resistance 20% of channel: -0.1205 V
  oxide, contact resistance 20% of channel: -10.59 V
  liquid, second conduction band 30 meV higher: +0.0006 V
  liquid, exchange (mean permittivity 5.95): -0.1221 V
  liquid, no reference electrode, gate area x10: +0.0113 V
  oxide, traps 1.0 nm inside oxide: -0.232 V
Gate voltage at electron read-out, liquid: 1.411 V
Gate voltage at electron read-out, oxide: 60.55 V
Field at electron read-out, double layer: 2.83 MV/cm
Field at electron read-out, oxide: 2.09 MV/cm
Tunnel barrier 3.0 eV, mass 0.4: log10(probability) -46.7
```
